# Interface-roughness mobility of quantum wells with hard and finite walls: verification in Python

```python
# Result under test: interface-roughness mobility of a one-subband quantum well.
# Hard walls: mobility = L^6 / (pi^5 D^2 Lam^2 G), so the exponent is 6.
# Barrier V0: n = dln(mobility)/dln(L) = 6b/(1+b) - 2 xi^2/(b (1+b)^2),
# where xi = R cos(xi), R = (L/2) sqrt(2 m V0), b = xi tan(xi).
# L: width, D: rms thickness fluctuation, Lam: correlation length,
# G = exp(-a)(I0(a)-I1(a)), a = (kF Lam)^2/2, slope = dE1/dL.
# Hartree atomic units throughout; T = 0; equal mass in well and barrier.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, j0

mass, V0, D, Lam, kF, eps_b = 0.07, 0.01, 2.0, 100.0, 0.01, 12.0
EF = kF**2 / (2 * mass)
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
mob_unit = const.e * bohr**2 / const.hbar * 1e4  # cm^2/(V s)
a_par = (kF * Lam)**2 / 2
G = ive(0, a_par) - ive(1, a_par)


def ground_xi(R):
    return brentq(lambda x: x - R * np.cos(x), 0, np.pi / 2, xtol=1e-14)


def well(L, barrier=V0):
    """Energy, slope dE1/dL and local mobility exponent."""
    R = L / 2 * np.sqrt(2 * mass * barrier)
    xi = ground_xi(R)
    b = xi * np.tan(xi)
    energy = barrier * np.cos(xi)**2
    slope = -2 * energy / L * b / (1 + b)
    return energy, slope, exponent(R)


def exponent(R):
    xi = ground_xi(R)
    b = xi * np.tan(xi)
    return 6 * b / (1 + b) - 2 * xi**2 / (b * (1 + b)**2)


def second_level(L):
    """Second subband, or the barrier top if it is not bound."""
    R = L / 2 * np.sqrt(2 * mass * V0)
    if R <= np.pi / 2:
        return V0
    xi = brentq(lambda x: x - R * np.sin(x), np.pi / 2, np.pi)
    return V0 * (xi / R)**2


def rate(slope):
    return np.pi * mass * D**2 * Lam**2 * slope**2 * G


def mobility(slope):
    return 1 / (mass * rate(slope))


def hard_slope(L):
    return -np.pi**2 / (mass * L**3)


# Independent well solution: trigonometric basis in a large box.
BOX, NBAS = 1200.0, 600


def box_solution(L, parity=1):
    j = np.arange(NBAS)
    p = (2 * j + (1 if parity == 1 else 2)) * np.pi / BOX
    minus, plus = p[:, None] - p[None, :], p[:, None] + p[None, :]
    overlap = L / 2 * (np.sinc(minus * L / (2 * np.pi))
                       + parity * np.sinc(plus * L / (2 * np.pi)))
    H = np.diag(p**2 / (2 * mass) + V0) - V0 * 2 / BOX * overlap
    val, vec = eigh(H, subset_by_index=[0, 0])
    edge = np.sqrt(2 / BOX) * np.dot(vec[:, 0], np.cos(p * L / 2))
    return val[0], edge


widths = [20.0, 30.0, 60.0, 100.0, 200.0, 400.0]
worst_slope = worst_n = 0.0
for L in widths:
    h = 0.05 * L
    sols = [box_solution(L + s * h) for s in (-2, -1, 0, 1, 2)]
    e = np.array([s[0] for s in sols])
    d1 = np.dot([1, -8, 0, 8, -1], e) / (12 * h)
    d2 = np.dot([-1, 16, -30, 16, -1], e) / (12 * h**2)
    energy, slope, n_loc = well(L)
    assert abs(e[2] / energy - 1) < 1e-4
    assert abs(-V0 * sols[2][1]**2 / slope - 1) < 2e-3
    worst_slope = max(worst_slope, abs(d1 / slope - 1))
    worst_n = max(worst_n, abs(-2 * L * d2 / d1 - n_loc))
    assert second_level(L) - energy > EF
    assert EF / rate(slope) > 1
assert worst_slope < 2e-3 and worst_n < 0.02
assert abs(box_solution(200.0, -1)[0] / second_level(200.0) - 1) < 1e-4

# A very high barrier must reproduce the hard-wall slope.
assert abs(well(200.0, 1e5)[1] / hard_slope(200.0) - 1) < 1e-3


# Hard-wall strip with upper wall at L + D cos(qx), q = 2 kF.
# The states kx = +q/2 and -q/2 split by |slope| D to first order in D.
def strip_gap(L):
    q = 2 * kF
    theta = 2 * np.pi * np.arange(64) / 64
    height = L + D * np.cos(theta)
    orders = np.arange(4) + 0.5
    center = (np.pi**2 / L**2 + kF**2) / (2 * mass)
    span = 2 * abs(hard_slope(L)) * D

    def profile(k2, z):
        k = np.sqrt(k2 + 0j)
        return np.real(np.sin(k * z) / k)

    def boundary_det(energy, trig):
        M = np.zeros((4, 4))
        for col, o in enumerate(orders):
            k2 = 2 * mass * energy - (o * q)**2
            scale = L if col == 0 else profile(k2, L)
            f = trig(o * theta) * profile(k2, height) / scale
            M[:, col] = [np.mean(trig(r * theta) * f) for r in orders]
        return np.linalg.det(M)

    even, odd = [brentq(boundary_det, center - span, center + span,
                        args=(t,), xtol=1e-14) for t in (np.cos, np.sin)]
    return odd - even


gaps = {L: strip_gap(L) for L in (100.0, 200.0, 400.0)}
for L, gap in gaps.items():
    assert abs(gap / (abs(hard_slope(L)) * D) - 1) < 0.01
strip_n = 2 * np.log(gaps[100.0] / gaps[400.0]) / np.log(4)
assert abs(strip_n - 6) < 0.02


# Roughness spectrum from the correlation function.
def spectrum(q):
    return np.pi * D**2 * Lam**2 * np.exp(-q**2 * Lam**2 / 4)


for q in (0.0, kF, 2 * kF):
    direct = quad(lambda r: 2 * np.pi * r * D**2 * np.exp(-(r / Lam)**2)
                  * j0(q * r), 0, 10 * Lam, limit=200)[0]
    assert abs(direct / spectrum(q) - 1) < 1e-6

# Golden rule as a sum over discrete final states, with a narrow
# Gaussian in place of the energy delta function.
dk = kF / 200
axis = (np.arange(-260, 260) + 0.5) * dk
kx, ky = np.meshgrid(axis, axis)
kk = np.hypot(kx, ky)
width = 0.04 * EF
delta = np.exp(-((kk**2 / (2 * mass) - EF) / width)**2 / 2)
delta /= width * np.sqrt(2 * np.pi)
slope200 = well(200.0)[1]
terms = spectrum(np.hypot(kx - kF, ky)) * (1 - kx / kk) * delta
sum_rate = 2 * np.pi * slope200**2 * np.sum(terms) * (dk / (2 * np.pi))**2
assert abs(sum_rate / rate(slope200) - 1) < 0.01
hard_mu = 200.0**6 / (np.pi**5 * D**2 * Lam**2 * G)
assert abs(hard_mu * mass * sum_rate
           * (hard_slope(200.0) / slope200)**2 - 1) < 0.01

# Limits of the exponent and the mobility minimum.
assert abs(exponent(0.01) - (-2 + 32 * 0.01**2 / 3)) < 1e-5
assert abs(exponent(200.0) - (6 - 6 / 200 + 6 / 200**2)) < 1e-5
xi_min = brentq(lambda x: 3 * np.tan(x)**2 * (1 + x * np.tan(x)) - 1, 0.1, 1)
R_min = xi_min / np.cos(xi_min)
L_min = 2 * R_min / np.sqrt(2 * mass * V0)
found = minimize_scalar(lambda L: np.log(mobility(well(L)[1])),
                        bounds=(10, 100), method="bounded",
                        options={"xatol": 1e-6})
assert abs(found.x / L_min - 1) < 1e-3


# Screening by the hard-wall charge density, held fixed at the bare sine
# profile. The electrons' own Hartree potential and the intersubband response
# are left out. Together they lower the exponent slightly at 100 bohr, by more
# than this screening does at 200 bohr, and strongly at 400 bohr, so the values
# for the two wider wells are not the exponents of an interacting well.
def form_factor(x):
    c = 4 * np.pi**2
    return (3 * x + 2 * c / x
            - 2 * c**2 * (1 - np.exp(-x)) / (x**2 * (x**2 + c))) / (x**2 + c)


u = (np.arange(1000) + 0.5) / 1000
rho = 2 * np.sin(np.pi * u)**2 / 1000
for x in (0.5, 2.5, 8.0):
    kernel = np.exp(-x * np.abs(u[:, None] - u[None, :]))
    assert abs(rho @ kernel @ rho / form_factor(x) - 1) < 1e-4
q_s = 2 * mass / eps_b


def screened_integral(L, thick=True):
    def integrand(t):
        q = 2 * kF * np.sin(t / 2)
        H = form_factor(q * L) if thick else 1.0
        return (1 - np.cos(t)) * np.exp(-(q * Lam)**2 / 4) \
            / (1 + q_s * H / q)**2
    # The lower cut avoids cancellation in H; the omitted part is negligible.
    return 2 * quad(integrand, 1e-3, np.pi, epsabs=1e-12, epsrel=1e-9)[0]


bare = quad(lambda t: (1 - np.cos(t)) * np.exp(-a_par * (1 - np.cos(t))),
            0, 2 * np.pi)[0]
assert abs(bare / (2 * np.pi * G) - 1) < 1e-8


def screened_mobility(L, thick=True):
    return mobility(hard_slope(L)) * bare / screened_integral(L, thick)


def screened_exponent(L, thick=True):
    up, down = [screened_mobility(L * s, thick) for s in (1.01, 1 / 1.01)]
    return np.log(up / down) / (2 * np.log(1.01))


screen_n = {L: screened_exponent(L) for L in (100.0, 200.0, 400.0)}
assert all(n < 6 - 0.01 for n in screen_n.values())
assert abs(screened_exponent(200.0, False) - 6) < 1e-6

print(f"mass {mass} m_e; barrier {V0} hartree = {V0*hartree_eV:.4f} eV")
print(f"rms fluctuation {D} bohr; correlation length {Lam} bohr")
print(f"kF {kF} 1/bohr; Fermi energy {EF:.4e} hartree")
density = kF**2 / (2 * np.pi)
print(f"density {density:.4e} 1/bohr^2 = {density/(bohr*100)**2:.3e} 1/cm^2")
print(f"a = {a_par:.3f}; angular factor G = {G:.5f} (no unit)")
print(f"one atomic unit of mobility = {mob_unit:.5f} cm^2/(V s)")
print("FINITE BARRIER: L, E1, dE1/dL, gap to next level (atomic units)")
for L in widths:
    energy, slope, n_loc = well(L)
    print(f"{L:5.0f} {energy:.5e} {slope:.4e} {second_level(L)-energy:.4e}")
print("FINITE BARRIER: L (bohr), R, exponent n, mobility (a.u.), EF*tau")
for L in widths:
    energy, slope, n_loc = well(L)
    R = L / 2 * np.sqrt(2 * mass * V0)
    print(f"{L:5.0f} {R:.4f} {n_loc:7.3f} {mobility(slope):.4e} "
          f"{EF/rate(slope):.1f}")
print("HARD WALLS: L (bohr), dE1/dL (a.u.), mobility (a.u.), EF*tau")
for L in (100.0, 200.0, 400.0):
    s = hard_slope(L)
    print(f"{L:5.0f} {s:.4e} {mobility(s):.4e} {EF/rate(s):.1f}")
xi200 = ground_xi(100.0 * np.sqrt(2 * mass * V0))
b200 = xi200 * np.tan(xi200)
print(f"L=200 bohr: xi {xi200:.5f}, b {b200:.5f} (no unit)")
print(f"L=200 bohr, barrier: {mobility(slope200)*mob_unit:.4e} cm^2/(V s)")
print(f"L=200 bohr, hard: {hard_mu*mob_unit:.4e} cm^2/(V s)")
print(f"minimum: xi {xi_min:.5f}, R {R_min:.5f} (no unit)")
print(f"minimum: L {L_min:.3f} bohr = {L_min*bohr*1e9:.3f} nm")
mu_min = mobility(well(L_min)[1])
print(f"minimum mobility {mu_min:.4e} a.u. = {mu_min*mob_unit:.4e} cm^2/(V s)")
print(f"corrugated hard-wall strip, exponent 100-400 bohr: {strip_n:.4f}")
print(f"largest slope deviation from diagonalization: {worst_slope:.1e}")
print(f"largest exponent deviation from diagonalization: {worst_n:.1e}")
print(f"discrete-state rate / formula rate: {sum_rate/rate(slope200):.5f}")
print(f"screening: eps_b {eps_b}, q_s {q_s:.5f} 1/bohr")
print("SCREENED HARD WALLS, FIXED PROFILE: L (bohr), exponent, mobility (a.u.)")
for L, n in screen_n.items():
    print(f"{L:5.0f} {n:.3f} {screened_mobility(L):.4e}")
print("every check passed")
```

Running it gives:

```
mass 0.07 m_e; barrier 0.01 hartree = 0.2721 eV
rms fluctuation 2.0 bohr; correlation length 100.0 bohr
kF 0.01 1/bohr; Fermi energy 7.1429e-04 hartree
density 1.5915e-05 1/bohr^2 = 5.684e+11 1/cm^2
a = 0.500; angular factor G = 0.48861 (no unit)
one atomic unit of mobility = 0.04254 cm^2/(V s)
FINITE BARRIER: L, E1, dE1/dL, gap to next level (atomic units)
   20 8.81574e-03 -1.0056e-04 1.1843e-03
   30 7.75083e-03 -1.0863e-04 2.2492e-03
   60 4.95362e-03 -7.3254e-05 5.0464e-03
  100 2.88118e-03 -3.5276e-05 6.5332e-03
  200 1.08865e-03 -8.4844e-06 3.1413e-03
  400 3.42385e-04 -1.5070e-06 1.0212e-03
FINITE BARRIER: L (bohr), R, exponent n, mobility (a.u.), EF*tau
   20 0.3742  -0.820 3.2866e+05 16.4
   30 0.5612   0.117 2.8169e+05 14.1
   60 1.1225   2.177 6.1939e+05 31.0
  100 1.8708   3.481 2.6710e+06 133.6
  200 3.7417   4.634 4.6172e+07 2308.6
  400 7.4833   5.274 1.4635e+09 73175.8
HARD WALLS: L (bohr), dE1/dL (a.u.), mobility (a.u.), EF*tau
  100 -1.4099e-04 1.6720e+05 8.4
  200 -1.7624e-05 1.0701e+07 535.0
  400 -2.2030e-06 6.8483e+08 34241.6
L=200 bohr: xi 1.23455, b 3.53212 (no unit)
L=200 bohr, barrier: 1.9644e+06 cm^2/(V s)
L=200 bohr, hard: 4.5524e+05 cm^2/(V s)
minimum: xi 0.47721, R 0.53723 (no unit)
minimum: L 28.716 bohr = 1.520 nm
minimum mobility 2.8097e+05 a.u. = 1.1954e+04 cm^2/(V s)
corrugated hard-wall strip, exponent 100-400 bohr: 5.9997
largest slope deviation from diagonalization: 4.5e-05
largest exponent deviation from diagonalization: 1.3e-04
discrete-state rate / formula rate: 1.00014
screening: eps_b 12.0, q_s 0.01167 1/bohr
SCREENED HARD WALLS, FIXED PROFILE: L (bohr), exponent, mobility (a.u.)
  100 5.809 4.0346e+05
  200 5.732 2.1993e+07
  400 5.709 1.1545e+09
every check passed
```
